# Why metallic magnons become short-lived: the spin-flip pair threshold: verification in Python

```python
# Result under test: in an exchange-split parabolic band the RPA magnon is
# undamped up to a wavevector q_c, where it meets the spin-flip pair continuum:
#   2 q (ku^3-kd^3)/(ku^2-kd^2) = 1.5 ku^2 - kd^2 F((ku-q)/kd),
#   F(z) = 0.75 [2z + (1-z^2) ln((z+1)/(z-1))];  q_c = 3 delta/(2 ku) if kd = 0.
# ku, kd: majority and minority Fermi wavevectors (1/angstrom); delta: exchange
# splitting; q: magnon wavevector; w: energy. Energies inside the program are in
# units of hbar^2/(band mass * angstrom^2); SCALE converts them to eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit

MASS = 1.4
KU, KD = 1.0, 0.5
SCALE = const.hbar**2 / (MASS * const.m_e) * 1e20 / const.e
DELTA = (KU**2 - KD**2) / 2
COUPLING = DELTA * 6 * np.pi**2 / (KU**3 - KD**3)


def sphere_function(z):
    return 0.75 * (2 * z + (1 - z * z) * (np.log(z + 1) - np.log(z - 1)))


def chi0(q, w):
    """Closed-form transverse susceptibility; w is shifted just above the axis."""
    w = w + 1e-13j
    zu = (DELTA + q * q / 2 - w) / (q * KU)
    zd = (DELTA - q * q / 2 - w) / (q * KD)
    return (KU**2 * sphere_function(zu)
            - KD**2 * sphere_function(zd)) / (6 * np.pi**2 * q)


def lower_edge(q, ku=KU, kd=KD):
    if ku - kd <= q <= ku + kd:
        return 0.0
    return ((ku - q)**2 - kd**2) / 2


def threshold(ku, kd):
    def mismatch(q):
        left = 2 * q * (ku**3 - kd**3) / (ku**2 - kd**2)
        return left - 1.5 * ku**2 + kd**2 * sphere_function((ku - q) / kd)
    return brentq(mismatch, 1e-6 * ku, (ku - kd) * (1 - 1e-9), xtol=1e-13)


def magnon(q):
    top = lower_edge(q) * (1 - 1e-10)
    return brentq(lambda w: 1 - COUPLING * chi0(q, w).real, 0, top, xtol=1e-14)


def flip_problem(q, ku, kd, delta, n):
    """Pair energies e and couplings g; the Hamiltonian is diag(e) - g g^T.
    Valid when no minority-to-majority pairs exist (q < ku-kd, or kd = 0)."""
    cuts = [-ku, -q - kd, -q + kd, ku] if kd > 0 else [-ku, ku]
    x, wt = np.polynomial.legendre.leggauss(n)
    kz, dk = [], []
    for a, b in zip(cuts[:-1], cuts[1:]):
        kz.append((a + b) / 2 + (b - a) / 2 * x)
        dk.append((b - a) / 2 * wt)
    kz, dk = np.concatenate(kz), np.concatenate(dk)
    free_area = ku**2 - kz**2
    if kd > 0:
        free_area = free_area - np.clip(kd**2 - (kz + q)**2, 0, None)
    strength = delta * 6 * np.pi**2 / (ku**3 - kd**3)
    g = np.sqrt(strength * dk * free_area / (8 * np.pi**2))
    return delta + q * q / 2 + q * kz, g


def lowest_level(q, ku, kd, delta, n=120):
    e, g = flip_problem(q, ku, kd, delta, n)
    return eigh(np.diag(e) - np.outer(g, g), eigvals_only=True,
                subset_by_index=[0, 0])[0]


# Continuum edge: scan of all allowed pairs
k, c = np.meshgrid(np.linspace(0, KU, 801), np.linspace(-1, 1, 801))
for q in (0.2, 0.4, 0.7, 1.2, 1.7):
    allowed = k**2 + q * q + 2 * k * q * c >= KD**2 - 1e-12
    scan = np.min((DELTA + q * q / 2 + k * q * c)[allowed])
    assert abs(scan - lower_edge(q)) < 4e-3

# Closed susceptibility against direct integration over both Fermi spheres
x, wt = np.polynomial.legendre.leggauss(80)
for q, w in ((0.3, 0.05 + 0.1j), (0.7, 0.1 + 0.1j)):
    direct = 0
    for radius, sign in ((KU, 1), (KD, -1)):
        kr = radius * (x + 1) / 2
        measure = np.outer(radius / 2 * wt * kr**2, wt) / (4 * np.pi**2)
        denominator = DELTA + sign * q * q / 2 + q * np.outer(kr, x) - w
        direct += sign * np.sum(measure / denominator)
    assert abs(direct - chi0(q, w)) < 1e-7

# Absorption: golden-rule counting of randomly sampled pairs
rng = np.random.default_rng(5)
pts = KU * (2 * rng.random((3000000, 3)) - 1)
perp2, kz = pts[:, 0]**2 + pts[:, 1]**2, pts[:, 2]
window = 0.02
for q, w in ((0.4, 0.08), (0.6, 0.05)):
    hit = ((perp2 + kz**2 < KU**2) & (perp2 + (kz + q)**2 > KD**2)
           & (np.abs(DELTA + q * q / 2 + q * kz - w) < window / 2))
    sampled = np.pi * hit.mean() * (2 * KU)**3 / (8 * np.pi**3) / window
    assert abs(sampled / chi0(q, w).imag - 1) < 0.07   # sampling noise
assert abs(chi0(0.6, 0.05).imag / (0.05 / (4 * np.pi * 0.6)) - 1) < 1e-6
del pts, perp2, kz

# Stiffness, magnon energies and threshold against diagonalization
stiff = ((KU**3 + KD**3) / 2 - 2 * (KU**5 - KD**5)
         / (5 * (KU**2 - KD**2))) / (KU**3 - KD**3)
assert abs(lowest_level(0.02, KU, KD, DELTA) / 0.02**2 / stiff - 1) < 3e-3
for q in (0.2, 0.4, 0.45):
    assert abs(lowest_level(q, KU, KD, DELTA) - magnon(q)) < 1e-7
    assert abs(chi0(q, magnon(q)).imag) < 1e-9
q_c = threshold(KU, KD)
q_diag = brentq(lambda q: lowest_level(q, KU, KD, DELTA) - lower_edge(q),
                0.3, 0.4999, xtol=1e-9)
assert abs(q_c - q_diag) < 1e-5
q_est = (KU**2 - KD**2) / (KU + np.sqrt(KD**2 + 2 * stiff * (KU**2 - KD**2)))
assert abs(stiff * q_est**2 - lower_edge(q_est)) < 1e-12
assert abs(q_est / q_c - 1) < 0.05
ratios = {r: threshold(1.0, r) / (1 - r) for r in (0.1, 0.5, 0.9)}
assert all(0.75 < v < 1 for v in ratios.values())

# The ferromagnetic state is stable against static spirals
worst = max(COUPLING * chi0(q, 0.0).real for q in np.linspace(0.05, 2.5, 99))
assert worst < 1

# Saturated band: threshold, then decay switched by the splitting alone
q_sat = brentq(lambda q: lowest_level(q, 1.0, 0.0, 0.6)
               - (0.6 + q * q / 2 - q), 0.5, 1.3, xtol=1e-9)
assert abs(q_sat - 1.5 * 0.6) < 1e-5
survival = {}
for split in (0.6, 1.0):
    e, g = flip_problem(1.2, 1.0, 0.0, split, 1000)
    levels, vectors = eigh(np.diag(e) - np.outer(g, g))
    share = (vectors.T @ g)**2 / (g @ g)
    late = abs(np.sum(share * np.exp(-300j * levels)))
    survival[split] = (late, share[0])
assert survival[0.6][0] < 0.05
assert survival[1.0][1] > 0.5
assert abs(survival[1.0][0] - survival[1.0][1]) < 0.02

# Line shapes inside the continuum
grid = np.linspace(1e-5, 0.6, 60001)
lines = []
for q in (0.495, 0.50, 0.55, 0.60):
    bare = chi0(q, grid)
    spectrum = (bare / (1 - COUPLING * bare)).imag
    high = grid[spectrum >= spectrum.max() / 2]
    lines.append((q, grid[spectrum.argmax()], high[-1] - high[0]))
assert np.all(np.diff([row[2] for row in lines]) > 0)
assert all(row[2] > row[1] for row in lines[1:])

# Thermal absorption below the threshold
KT = const.k * 300 / const.e / SCALE


def thermal_absorption(q, w):
    p = (w - DELTA - q * q / 2) / q
    up = np.logaddexp(0, (KU**2 - p**2) / (2 * KT))
    down = np.logaddexp(0, (KD**2 - (p + q)**2) / (2 * KT))
    return 2 * KT * (up - down) / (8 * np.pi * q)


def thermal_width(q):
    w, h = magnon(q), 1e-6
    slope = (chi0(q, w + h).real - chi0(q, w - h).real) / (2 * h)
    return 2 * thermal_absorption(q, w) / slope


w48 = magnon(0.48)
p48 = (w48 - DELTA - 0.48**2 / 2) / 0.48
occupation = quad(lambda s: expit((KU**2 - p48**2 - s) / (2 * KT))
                  - expit((KD**2 - (p48 + 0.48)**2 - s) / (2 * KT)),
                  0, 0.5, epsabs=1e-12, limit=200)[0]
assert abs(occupation / (8 * np.pi * 0.48)
           / thermal_absorption(0.48, w48) - 1) < 1e-5

# Uniaxial mass with ratio 2 at fixed spin densities, splitting and
# geometric-mean mass: wavevectors scale as sqrt(mass)
m_heavy, m_light = 2**(2 / 3), 2**(-1 / 3)
kx, kz = np.meshgrid(np.linspace(0, 1.3, 801), np.linspace(-1.3, 1.3, 1601))
q_heavy = 0.4 * np.sqrt(m_heavy)
start = kx**2 / (2 * m_light) + kz**2 / (2 * m_heavy)
end = kx**2 / (2 * m_light) + (kz + q_heavy)**2 / (2 * m_heavy)
allowed = (start <= KU**2 / 2) & (end >= KD**2 / 2)
assert abs(np.min((end - start + DELTA)[allowed]) - lower_edge(0.4)) < 4e-3


def threshold_for_splitting(factor):
    """Threshold at the same electron density with the splitting rescaled."""
    gap2 = 2 * DELTA * factor
    kd = brentq(lambda v: (v * v + gap2)**1.5 + v**3 - KU**3 - KD**3, 0, 1)
    return threshold(np.sqrt(kd * kd + gap2), kd)


LATTICE, GILBERT, FIELD = 2.87, 0.002, 2.2   # rough values for iron
moment = (KU**3 - KD**3) / (6 * np.pi**2) * LATTICE**3 / 2
bohr_ev = const.physical_constants['Bohr magneton in eV/T'][0]
hbar_fs = const.hbar / const.e * 1e15

print(f"band mass = {MASS} electron masses")
print(f"k_up = {KU:.2f}, k_down = {KD:.2f} 1/angstrom")
print(f"hbar^2/m = {SCALE:.3f} eV angstrom^2")
print(f"exchange splitting = {DELTA*SCALE:.3f} eV")
print(f"spin stiffness D = {stiff*SCALE:.4f} eV angstrom^2")
print(f"k_up - k_down = {KU-KD:.4f} 1/angstrom")
print(f"threshold q_c (formula) = {q_c:.5f} 1/angstrom")
print(f"threshold q_c (diagonalization) = {q_diag:.5f} 1/angstrom")
print(f"quadratic-dispersion estimate = {q_est:.4f} 1/angstrom")
print(f"wavelength at q_c = {2*np.pi/q_c/10:.3f} nm")
print(f"magnon energy at q_c = {lower_edge(q_c)*SCALE:.4f} eV")
print(f"D q_c^2 for comparison = {stiff*q_c**2*SCALE:.4f} eV")
for q in (0.2, 0.4, 0.45, 0.48):
    print(f"q = {q:.2f} 1/angstrom: magnon {magnon(q)*SCALE:.4f} eV, "
          f"edge {lower_edge(q)*SCALE:.4f} eV")
for q, peak, width in lines:
    print(f"q = {q:.3f} 1/angstrom: peak {peak*SCALE:.4f} eV, "
          f"FWHM {width*SCALE:.4f} eV, "
          f"hbar/FWHM {hbar_fs/(width*SCALE):.1f} fs")
for r, value in ratios.items():
    print(f"k_down/k_up = {r}: q_c/(k_up-k_down) = {value:.4f}")
print(f"largest static I*chi0 on q grid = {worst:.4f} (stable below 1)")
print("saturated band, k_up = 1, q = 1.2, hbar = m = 1, time 300:")
for split, (late, weight) in survival.items():
    print(f"  splitting {split}: q_c = {1.5*split:.2f}, "
          f"surviving amplitude {late:.4f}")
print(f"  undamped magnon weight at splitting 1.0 = {survival[1.0][1]:.4f}")
print(f"saturated q_c at splitting 0.6, diagonalization = {q_sat:.5f}")
print("neglected effects, sized for the example:")
print(f"  thermal energy at 300 K = {KT*SCALE:.4f} eV")
for q in (0.45, 0.48):
    print(f"  rough thermal FWHM (zero-temperature magnon energy and slope) at q = {q:.2f} 1/angstrom: "
          f"{thermal_width(q)*SCALE:.2e} eV")
print(f"  Gilbert FWHM at q = 0.40 1/angstrom (long-wavelength alpha {GILBERT}): "
      f"{2*GILBERT*magnon(0.4)*SCALE:.2e} eV")
print(f"  dipolar scale for {FIELD} T = {2*bohr_ev*FIELD:.2e} eV")
print(f"  mass ratio 2: q_c heavy axis {q_c*np.sqrt(m_heavy):.3f}, "
      f"light axis {q_c*np.sqrt(m_light):.3f} 1/angstrom")
for factor in (0.75, 1.25):
    print(f"  splitting times {factor}, same density: q_c = "
          f"{threshold_for_splitting(factor):.3f} 1/angstrom")
print(f"  model moment per iron atomic volume = {moment:.3f} Bohr magnetons")
print(f"  nearest zone boundary (bcc, a = {LATTICE} angstrom) = "
      f"{np.sqrt(2)*np.pi/LATTICE:.3f} 1/angstrom")
print("success")
```

Output:

```
band mass = 1.4 electron masses
k_up = 1.00, k_down = 0.50 1/angstrom
hbar^2/m = 5.443 eV angstrom^2
exchange splitting = 2.041 eV
spin stiffness D = 0.2851 eV angstrom^2
k_up - k_down = 0.5000 1/angstrom
threshold q_c (formula) = 0.49206 1/angstrom
threshold q_c (diagonalization) = 0.49206 1/angstrom
quadratic-dispersion estimate = 0.4767 1/angstrom
wavelength at q_c = 1.277 nm
magnon energy at q_c = 0.0218 eV
D q_c^2 for comparison = 0.0690 eV
q = 0.20 1/angstrom: magnon 0.0108 eV, edge 1.0614 eV
q = 0.40 1/angstrom: magnon 0.0328 eV, edge 0.2994 eV
q = 0.45 1/angstrom: magnon 0.0342 eV, edge 0.1429 eV
q = 0.48 1/angstrom: magnon 0.0297 eV, edge 0.0555 eV
q = 0.495 1/angstrom: peak 0.0181 eV, FWHM 0.0073 eV, hbar/FWHM 90.2 fs
q = 0.500 1/angstrom: peak 0.0245 eV, FWHM 0.0339 eV, hbar/FWHM 19.4 fs
q = 0.550 1/angstrom: peak 0.0466 eV, FWHM 0.0858 eV, hbar/FWHM 7.7 fs
q = 0.600 1/angstrom: peak 0.0665 eV, FWHM 0.1388 eV, hbar/FWHM 4.7 fs
k_down/k_up = 0.1: q_c/(k_up-k_down) = 0.8236
k_down/k_up = 0.5: q_c/(k_up-k_down) = 0.9841
k_down/k_up = 0.9: q_c/(k_up-k_down) = 0.9998
largest static I*chi0 on q grid = 0.9997 (stable below 1)
saturated band, k_up = 1, q = 1.2, hbar = m = 1, time 300:
  splitting 0.6: q_c = 0.90, surviving amplitude 0.0002
  splitting 1.0: q_c = 1.50, surviving amplitude 0.6561
  undamped magnon weight at splitting 1.0 = 0.6562
saturated q_c at splitting 0.6, diagonalization = 0.90000
neglected effects, sized for the example:
  thermal energy at 300 K = 0.0259 eV
  rough thermal FWHM (zero-temperature magnon energy and slope) at q = 0.45 1/angstrom: 2.47e-06 eV
  rough thermal FWHM (zero-temperature magnon energy and slope) at q = 0.48 1/angstrom: 2.45e-03 eV
  Gilbert FWHM at q = 0.40 1/angstrom (long-wavelength alpha 0.002): 1.31e-04 eV
  dipolar scale for 2.2 T = 2.55e-04 eV
  mass ratio 2: q_c heavy axis 0.620, light axis 0.438 1/angstrom
  splitting times 0.75, same density: q_c = 0.355 1/angstrom
  splitting times 1.25, same density: q_c = 0.649 1/angstrom
  model moment per iron atomic volume = 0.175 Bohr magnetons
  nearest zone boundary (bcc, a = 2.87 angstrom) = 1.548 1/angstrom
success
```
